# Drude weight of Hubbard rings from ground-energy curvature under flux: a numerical check

```python
"""Drude weight of half-filled Hubbard rings, from flux curvature.

Result under test: D = L * d2E0/dphi2 (an energy), where E0 is the ground
energy, L the number of sites and phi = e*Flux/hbar the threaded phase.
The chain conductivity contains (pi e^2 a / hbar^2) * D * delta(omega).
For six sites D falls with the repulsion U, and D -> C t^6/U^5 at large U.
t: hopping, V: neighbour interaction, t2: second-neighbour hopping,
a: site spacing. Energies are in eV unless a test sets t = 1.
seam: factor on hops across the ring closure (+1: phi=0, -1: phi=pi).
"""
from functools import lru_cache
from itertools import combinations
import numpy as np
import scipy.sparse as sp
from scipy.linalg import eigh
from scipy.sparse.linalg import eigsh
from scipy import constants as const


def configurations(sites, n):
    return [sum(1 << s for s in c) for c in combinations(range(sites), n)]


def one_spin_hops(sites, n, reach, seam):
    states = configurations(sites, n)
    index = {state: i for i, state in enumerate(states)}
    matrix = np.zeros((len(states), len(states)), dtype=type(seam))
    for col, state in enumerate(states):
        for j in range(sites):
            k = (j + reach) % sites
            if (state >> j) & 1 and not (state >> k) & 1:
                lo, hi = min(j, k), max(j, k)
                mask = (1 << (hi - lo - 1)) - 1
                between = bin((state >> (lo + 1)) & mask).count("1")
                factor = seam if j + reach >= sites else 1.0
                row = index[state ^ (1 << j) ^ (1 << k)]
                matrix[row, col] += (-1) ** between * factor
    return sp.csr_matrix(matrix)


@lru_cache(maxsize=None)
def forward_hops(sites, n_up, n_dn, reach=1, seam=1.0):
    up = one_spin_hops(sites, n_up, reach, seam)
    dn = one_spin_hops(sites, n_dn, reach, seam)
    return (sp.kron(up, sp.identity(dn.shape[0]))
            + sp.kron(sp.identity(up.shape[0]), dn)).tocsr()


@lru_cache(maxsize=None)
def static_counts(sites, n_up, n_dn):
    """Doubly occupied sites, and sum of n_j n_(j+1), for each basis state."""
    def occupation(n):
        return np.array([[(s >> j) & 1 for j in range(sites)]
                         for s in configurations(sites, n)], dtype=float)
    up, dn = occupation(n_up), occupation(n_dn)
    total = up[:, None, :] + dn[None, :, :]
    pairs = (total * np.roll(total, -1, axis=2)).sum(axis=2)
    return (up @ dn.T).ravel(), pairs.ravel()


def six_site_matrix(flux, t, U, V=0.0, t2=0.0, n_up=3, n_dn=3):
    phase = np.exp(1j * flux / 6)
    half = -t * phase * forward_hops(6, n_up, n_dn).toarray()
    if t2 != 0:
        half = half - t2 * phase**2 * forward_hops(6, n_up, n_dn, 2).toarray()
    doubles, pairs = static_counts(6, n_up, n_dn)
    return half + half.conj().T + np.diag(U * doubles + V * pairs)


def ground_energy(flux, t, U, **options):
    return eigh(six_site_matrix(flux, t, U, **options),
                eigvals_only=True, subset_by_index=[0, 0])[0]


def flux_drude(t, U, **options):
    h = 0.1
    e0, e1, e2 = [ground_energy(x, t, U, **options) for x in (0.0, h, 2 * h)]
    return 6 * (-2 * e2 + 32 * e1 - 30 * e0) / (12 * h * h)


def response_drude(sites, t, U, n=None, seam=None, dense=True):
    """Linear response: returns D and the total weight <-K>/L."""
    n = sites // 2 if n is None else n
    if seam is None:
        seam = 1.0 if n % 2 else -1.0
    F = forward_hops(sites, n, n, 1, seam)
    doubles = static_counts(sites, n, n)[0]
    H = (-t * (F + F.T) + sp.diags(U * doubles)).tocsr()
    current = t * (F - F.T)
    if dense and H.shape[0] <= 400:
        w, v = np.linalg.eigh(H.toarray())
        g = v[:, 0]
        amplitude = v[:, 1:].T @ (current @ g)
        lost = 2 * np.sum(amplitude**2 / (w[1:] - w[0]))
    else:
        start = np.random.default_rng(1).normal(size=H.shape[0])
        w, v = eigsh(H, k=1, which="SA", ncv=40, v0=start, tol=0)
        g = v[:, 0]
        b = current @ g
        b = b - g * (g @ b)
        # conjugate gradients for (H - E0) x = b
        x, r, p = np.zeros_like(b), b.copy(), b.copy()
        rr = r @ r
        for _ in range(5000):
            if rr < 1e-22:
                break
            Hp = H @ p - w[0] * p
            alpha = rr / (p @ Hp)
            x += alpha * p
            r -= alpha * Hp
            new = r @ r
            p = r + (new / rr) * p
            rr = new
        assert rr < 1e-22
        lost = 2 * (b @ x)
    total = t * (g @ ((F + F.T) @ g))
    return (total - lost) / sites, total / sites


def thermal_drude(t, U, kT):
    """Boltzmann mean of level curvatures, six electrons, all spin sectors.
    Returned twice: perturbation sum, and finite flux difference."""
    h, data = 0.02, []
    for n_up in range(7):
        n_dn = 6 - n_up
        F = forward_hops(6, n_up, n_dn).toarray()
        w, v = np.linalg.eigh(six_site_matrix(0.0, t, U, n_up=n_up,
                                              n_dn=n_dn).real)
        J2 = (v.T @ (t * (F - F.T)) @ v) ** 2
        gap = w[None, :] - w[:, None]
        distinct = np.abs(gap) > 1e-9
        inverse = np.where(distinct, 1 / np.where(distinct, gap, 1.0), 0.0)
        kinetic = t * np.einsum("in,ij,jn->n", v, F + F.T, v, optimize=True)
        curvature = (kinetic - 2 * (J2 * inverse).sum(axis=1)) / 6
        shifted = np.linalg.eigvalsh(six_site_matrix(h, t, U, n_up=n_up,
                                                     n_dn=n_dn))
        data.append((w, curvature, 12 * (shifted - w) / h**2))
    w, curvature, difference = [np.concatenate(c) for c in zip(*data)]
    p = np.exp(-(w - w.min()) / kT)
    p /= p.sum()
    return p @ curvature, p @ difference


def winding_coefficient():
    """C in D = C t^6/U^5: six forward hops on the Heisenberg ground state."""
    F = forward_hops(6, 3, 3)
    doubles = static_counts(6, 3, 3)[0]
    inverse = np.where(doubles > 0, 1 / np.maximum(doubles, 1), 0.0)
    T = F + F.T
    single = np.flatnonzero(doubles == 0)
    exchange = (T @ sp.diags(inverse) @ T).toarray()[np.ix_(single, single)]
    spin = np.zeros(len(doubles))
    spin[single] = np.linalg.eigh(exchange)[1][:, -1]
    v = spin.copy()
    for _ in range(5):
        v = inverse * (F @ v)
    return 12 * (spin @ (F @ v))


# ---- worked example: rough values in the regime of Sr2CuO3 chains ----
t, U0, a, area = 0.4, 3.5, 0.39e-9, 0.22e-18
temperature = 300.0
kT = const.k * temperature / const.e


def plasma_energy(D):
    return np.sqrt(const.e * a * D / (const.epsilon_0 * area))


# gauge invariance: spread phase against the whole phase on one bond
phi = 0.7
F_seam = forward_hops(6, 3, 3, 1, complex(np.exp(1j * phi))).toarray()
H_seam = -t * (F_seam + F_seam.conj().T) + np.diag(
    U0 * static_counts(6, 3, 3)[0])
assert abs(np.linalg.eigvalsh(H_seam)[0] - ground_energy(phi, t, U0)) < 1e-10

# free electrons
for L in (4, 6, 8):
    free = 4 / (L * np.sin(np.pi / L))
    assert abs(response_drude(L, 1.0, 0.0)[0] - free) < 1e-8

# quadratic onset of the suppression
D_free = response_drude(6, 1.0, 0.0)[0]
drop1 = D_free - response_drude(6, 1.0, 0.05)[0]
drop2 = D_free - response_drude(6, 1.0, 0.10)[0]
assert drop1 > 0 and 3.7 < drop2 / drop1 < 4.3

print(f"t = {t} eV, U = {U0} eV, U/t = {U0/t:.2f}, a = {a*1e9:.2f} nm, "
      f"area per chain = {area*1e18:.2f} nm^2")
print("Basis states, six sites:", forward_hops(6, 3, 3).shape[0])
for x in (0.0, 0.1, 0.2):
    print(f"E0(phi={x:.1f}) at U = {U0} eV: {ground_energy(x, t, U0):.9f} eV")

print("Six sites: U (eV) | D (meV) | D/D(U=0) | <-K>/L (meV) | D share")
sweep = []
for U in (0.0, 0.4, 0.8, 1.6, 2.4, U0, 4.8, 6.4):
    D = flux_drude(t, U)
    D_response, total = response_drude(6, t, U)
    assert abs(D - D_response) < 1e-5 * D_response + 1e-9
    sweep.append(D)
    print(f"  {U:.1f} | {1e3*D:.3f} | {D/sweep[0]:.5f} | "
          f"{1e3*total:.2f} | {D/total:.5f}")
assert all(x > y > 0 for x, y in zip(sweep, sweep[1:]))
D0 = flux_drude(t, U0)
print(f"Drude plasma energy: {plasma_energy(sweep[0]):.3f} eV at U=0, "
      f"{plasma_energy(D0):.3f} eV at U={U0} eV")
slope = np.log(flux_drude(t, 1.01 * U0) / flux_drude(t, 0.99 * U0)) \
    / np.log(1.01 / 0.99)
print(f"d ln D / d ln U at U = {U0} eV: {slope:.3f}")

# strong coupling: perturbative coefficient against diagonalization
C = winding_coefficient()
scaled = {u: response_drude(6, 1.0, float(u))[0] * u**5 for u in (50, 100)}
C_limit = (4 * scaled[100] - scaled[50]) / 3
assert C > 0 and abs(C_limit / C - 1) < 0.01
print(f"Large-U coefficient C from six hops: {C:.4f}")
print(f"D U^5/t^6 at U/t=50: {scaled[50]:.4f}, at 100: {scaled[100]:.4f}, "
      f"extrapolated: {C_limit:.4f}")
print(f"C t^6/U^5 at U = {U0} eV: {1e3*C*t**6/U0**5:.3f} meV")

# sparse road against dense road
D_sparse = response_drude(6, t, U0, dense=False)[0]
assert abs(D_sparse - D0) < 1e-5 * D0

# dependence on ring size, closed-shell flux
print("D (meV) and [D/D(U=0) at same L] for L = 4, 6, 8, 10:")
sizes = (4, 6, 8, 10)
for U in (0.8, 1.6, U0):
    D_L = np.array([response_drude(L, t, U)[0] for L in sizes])
    R_L = D_L / np.array([4 * t / (L * np.sin(np.pi / L)) for L in sizes])
    if U > 1:
        assert R_L[1] > R_L[2] > R_L[3] > 0
    print(f"  U={U:.1f} eV: " + ", ".join(
        f"{1e3*d:.3f} [{r:.5f}]" for d, r in zip(D_L, R_L)))
decay = 4 / np.log(D_L[1] / D_L[3])
print(f"Decay length from L=6 and 10 at U = {U0} eV: {decay:.3f} sites")

# four sites at zero flux: curvature of the opposite sign
D4 = response_drude(4, t, U0, seam=1.0)[0]
assert D4 < 0
print(f"Four sites at zero flux, U = {U0} eV: D = {1e3*D4:.3f} meV")

# two electrons removed
D_doped = response_drude(6, t, U0, n=2)[0]
assert D_doped > 3 * D0
print(f"Six sites, four electrons (phi=pi), U = {U0} eV: "
      f"D = {1e3*D_doped:.2f} meV, ratio to half filling {D_doped/D0:.2f}")

# effects left out of the model, for the example's numbers
print(f"Neglected effects on D = {1e3*D0:.3f} meV (six sites):")
for V in (0.4, -0.4):
    print(f"  neighbour V = {V:+.1f} eV: D = "
          f"{1e3*flux_drude(t, U0, V=V):.3f} meV")
for t2 in (0.04, -0.04):
    print(f"  second-neighbour hopping {t2:+.2f} eV: D = "
          f"{1e3*flux_drude(t, U0, t2=t2):.3f} meV")
cold = thermal_drude(t, U0, const.k * 20 / const.e)[0]
assert abs(cold - D0) < 1e-5 * D0
warm, warm_check = thermal_drude(t, U0, kT)
assert abs(warm - warm_check) < 0.01 * abs(D0)
print(f"  temperature {temperature:.0f} K (kT = {1e3*kT:.2f} meV): "
      f"D = {1e3*warm:.3f} meV")
gap = (ground_energy(0.0, t, U0, n_up=4, n_dn=3)
       + ground_energy(0.0, t, U0, n_up=3, n_dn=2)
       - 2 * ground_energy(0.0, t, U0))
assert gap > 10 * kT
print(f"Six-site charge gap at zero flux: {gap:.3f} eV")
print(f"Field scale gap/(e * decay length): "
      f"{gap/(decay*a)*1e-8:.1f} MV/cm")
print("PASS")
```

Running it gives:

```
t = 0.4 eV, U = 3.5 eV, U/t = 8.75, a = 0.39 nm, area per chain = 0.22 nm^2
Basis states, six sites: 400
E0(phi=0.0) at U = 3.5 eV: -0.754260799 eV
E0(phi=0.1) at U = 3.5 eV: -0.754238040 eV
E0(phi=0.2) at U = 3.5 eV: -0.754169985 eV
Six sites: U (eV) | D (meV) | D/D(U=0) | <-K>/L (meV) | D share
  0.0 | 533.333 | 1.00000 | 533.33 | 1.00000
  0.4 | 517.536 | 0.97038 | 526.53 | 0.98292
  0.8 | 463.267 | 0.86863 | 505.28 | 0.91685
  1.6 | 261.127 | 0.48961 | 422.29 | 0.61836
  2.4 | 102.758 | 0.19267 | 329.42 | 0.31194
  3.5 | 27.332 | 0.05125 | 242.34 | 0.11279
  4.8 | 7.238 | 0.01357 | 182.58 | 0.03964
  6.4 | 1.953 | 0.00366 | 139.49 | 0.01400
Drude plasma energy: 4.136 eV at U=0, 0.936 eV at U=3.5 eV
d ln D / d ln U at U = 3.5 eV: -3.952
Large-U coefficient C from six hops: 6076.6631
D U^5/t^6 at U/t=50: 5969.0294, at 100: 6049.5228, extrapolated: 6076.3539
C t^6/U^5 at U = 3.5 eV: 47.390 meV
D (meV) and [D/D(U=0) at same L] for L = 4, 6, 8, 10:
  U=0.8 eV: 516.601 [0.91323], 463.267 [0.86863], 433.911 [0.83025], 411.845 [0.79542]
  U=1.6 eV: 379.919 [0.67161], 261.126 [0.48961], 180.880 [0.34610], 123.193 [0.23793]
  U=3.5 eV: 115.106 [0.20348], 27.333 [0.05125], 6.334 [0.01212], 1.444 [0.00279]
Decay length from L=6 and 10 at U = 3.5 eV: 1.360 sites
Four sites at zero flux, U = 3.5 eV: D = -125.153 meV
Six sites, four electrons (phi=pi), U = 3.5 eV: D = 336.34 meV, ratio to half filling 12.31
Neglected effects on D = 27.332 meV (six sites):
  neighbour V = +0.4 eV: D = 38.453 meV
  neighbour V = -0.4 eV: D = 20.467 meV
  second-neighbour hopping +0.04 eV: D = 27.665 meV
  second-neighbour hopping -0.04 eV: D = 27.665 meV
  temperature 300 K (kT = 25.85 meV): D = 26.326 meV
Six-site charge gap at zero flux: 2.398 eV
Field scale gap/(e * decay length): 45.2 MV/cm
PASS
```
